# The gain seen by laser photons stays below the loss: a numerical check

```python
# Result under test: in a steady single-mode laser the gain seen by the photons
# stays below the loss, 1 - G/kappa = n_sp/(S + n_sp), because spontaneous
# emission feeds the mode.  The plain time average of the gain obeys another
# law: kappa - <G> = <(kappa + b) restricted to S = 0>.
# Symbols: M carrier number, S photon number, a and b emission and absorption
# coefficients, G = a - b net gain rate, kappa photon loss rate, n_sp = a/G,
# M_th the carrier number with G = kappa.  Device rates are in 1/ns.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


class Laser:
    """Quantum-well gain at the band edge, with single electron and hole bands."""

    def __init__(self, gain_max, m_elec, m_hole, kappa, loss):
        self.gain_max, self.m_elec, self.m_hole = gain_max, m_elec, m_hole
        self.kappa, self.loss = kappa, loss
        self.m_th = brentq(lambda m: self.gain(m) - kappa, 0, 50 * m_hole,
                           xtol=1e-10, rtol=1e-15)

    def empty(self, m):
        return np.exp(-m / self.m_elec), np.exp(-m / self.m_hole)

    def emit(self, m):
        e, h = self.empty(m)
        return self.gain_max * (1 - e) * (1 - h)

    def absorb(self, m):
        e, h = self.empty(m)
        return self.gain_max * e * h

    def gain(self, m):
        e, h = self.empty(m)
        return self.gain_max * (1 - e - h)

    def slope(self, m):
        e, h = self.empty(m)
        return self.gain_max * (e / self.m_elec + h / self.m_hole)

    def curvature(self, m):
        e, h = self.empty(m)
        return -self.gain_max * (e / self.m_elec**2 + h / self.m_hole**2)

    def steady(self, pump):
        """Root of the two rate equations; their sum gives S for a trial M."""
        top = brentq(lambda m: self.loss(m) - pump, 0, 1e3 * self.m_hole)

        def photons(m):
            return (pump - self.loss(m)) / self.kappa

        def balance(m):
            return (self.gain(m) - self.kappa) * photons(m) + self.emit(m)
        m = brentq(balance, 0, top, xtol=1e-10, rtol=1e-15)
        return m, photons(m)

    def covariance(self, m, s, pump):
        """Linearized noise: covariance matrix of (M, S)."""
        d = 1e-4 * m
        dloss = (self.loss(m + d) - self.loss(m - d)) / (2 * d)
        demit = (self.emit(m + d) - self.emit(m - d)) / (2 * d)
        feed = self.slope(m) * s + demit
        drift = np.array([[-dloss - feed, -self.gain(m)],
                          [feed, self.gain(m) - self.kappa]])
        swap = self.emit(m) * (s + 1) + self.absorb(m) * s
        diffusion = np.array([[pump + self.loss(m) + swap, -swap],
                              [-swap, swap + self.kappa * s]])
        return solve_continuous_lyapunov(drift, -diffusion)


# ---- band filling: state counting and Fermi integral against closed forms
mass_e, mass_h, well_nm, wells, temp = 0.05, 0.25, 7.0, 3, 300.0


def band_density(mass, t):
    """Two-dimensional band-filling density in cm^-3 of well material."""
    sheet = mass * const.m_e * const.k * t / (np.pi * const.hbar**2)
    return sheet / (well_nm * 1e-9) * 1e-6


side, energy = 1e-5, 0.1 * const.e
radius = np.sqrt(2 * mass_e * const.m_e * energy) / const.hbar * side / (2 * np.pi)
grid = np.arange(-int(radius) - 1, int(radius) + 2)
states = 2 * np.count_nonzero(grid[:, None]**2 + grid[None, :]**2 < radius**2)
density_of_states = states / (side**2 * energy)
from_formula = (band_density(mass_e, temp) * 1e6 * well_nm * 1e-9
                / (const.k * temp))
assert abs(density_of_states / from_formula - 1) < 3e-3  # finite box edge

mu_e, mu_h = 2.1, 0.4


def filling(mu):
    return quad(lambda x: 1 / (1 + np.exp(x - mu)), 0, 60)[0]


f_e, f_h = [1 / (1 + np.exp(-mu)) for mu in (mu_e, mu_h)]
assert abs(1 - np.exp(-filling(mu_e)) - f_e) < 1e-7
assert abs(1 - np.exp(-filling(mu_h)) - f_h) < 1e-7
assert abs(f_e * f_h / (f_e + f_h - 1) - 1 / (1 - np.exp(-mu_e - mu_h))) < 1e-12

# ---- diode laser with rough typical parameters
length_cm, width_cm, reflect = 0.03, 2e-4, 0.3
wavelength_nm, group_index, confinement = 1300.0, 3.7, 0.04
gain_sat, alpha_int = 3000.0, 10.0                 # cm^-1
rec_a, rec_b, rec_c = 1e8, 1e-10, 5e-29            # 1/s, cm^3/s, cm^6/s
volume = length_cm * width_cm * wells * well_nm * 1e-7
v_group = const.c * 100 / group_index * 1e-9       # cm/ns
alpha_mirror = np.log(1 / reflect) / length_cm
alpha_total = alpha_int + alpha_mirror


def recombination(m):
    n = m / volume
    return volume * (rec_a * n + rec_b * n**2 + rec_c * n**3) * 1e-9


def make_diode(t):
    return Laser(v_group * confinement * gain_sat, band_density(mass_e, t) * volume,
                 band_density(mass_h, t) * volume, v_group * alpha_total,
                 recombination)


diode = make_diode(temp)
m_th, kappa = diode.m_th, diode.kappa
step = 1e-3 * m_th
difference = (diode.gain(m_th + step) - diode.gain(m_th - step)) / (2 * step)
assert abs(difference / diode.slope(m_th) - 1) < 1e-5
second = (diode.gain(m_th + step) - 2 * kappa + diode.gain(m_th - step)) / step**2
assert abs(second / diode.curvature(m_th) - 1) < 1e-4
n_sp = diode.emit(m_th) / kappa
per_ma = 1e-3 / const.e * 1e-9                     # carriers per ns for 1 mA
i_th = diode.loss(m_th) / per_ma

rows = []
for current in (2.0, 4.0, 10.0, 20.0, 40.0):
    m, s = diode.steady(current * per_ma)
    deficit = 1 - diode.gain(m) / kappa
    rows.append((current, s, deficit, (m_th - m) / volume))
    if current > i_th:
        assert abs(deficit * (s + n_sp) / n_sp - 1) < 2e-3
        predicted = kappa * n_sp / (s * diode.slope(m_th))
        assert abs((m_th - m) / predicted - 1) < 2e-3
power_law = np.log(rows[4][2] / rows[2][2]) / np.log(rows[4][1] / rows[2][1])
assert abs(power_law + 1) < 1e-3

# time integration from an empty cavity, 20 mA
current = 20.0
pump = current * per_ma
m_op, s_op = diode.steady(pump)


def rates(t, y):
    m, s = y[0] * 1e7, y[1] * 1e5
    stim, spont = diode.gain(m) * s, diode.emit(m)
    return [(pump - diode.loss(m) - stim - spont) / 1e7,
            (stim - kappa * s + spont) / 1e5]


run = solve_ivp(rates, (0, 30), [0.5 * m_th / 1e7, 0.0], method="Radau",
                rtol=1e-8, atol=1e-10)
deficit_run = 1 - diode.gain(run.y[0, -1] * 1e7) / kappa
deficit_op = 1 - diode.gain(m_op) / kappa
assert abs(deficit_run / deficit_op - 1) < 1e-2

# noise of the diode at 20 mA
cov = diode.covariance(m_op, s_op, pump)
cancel = -diode.slope(m_op) * cov[0, 1] / diode.emit(m_op)
assert 0.99 < cancel < 1.0
mean_offset = -diode.curvature(m_th) * cov[0, 0] / (2 * diode.slope(m_th))

# ---- small laser: stationary master equation, kappa = 1
small = Laser(2.4, 15.0, 77.0, 1.0, lambda m: 0.2 * m)
M_TOP, S_TOP = 180, 260
photon, carrier = [x.ravel() for x in np.mgrid[0:S_TOP + 1, 0:M_TOP + 1]]
index = np.arange(photon.size)
emit, absorb = small.emit(carrier), small.absorb(carrier)
absorb = np.where(carrier == M_TOP, 0.0, absorb)
gain = emit - absorb


def stationary(pump_rate):
    moves = [(emit * (photon + 1), -1, 1), (absorb * photon, 1, -1),
             (1.0 * photon, 0, -1), (pump_rate + 0.0 * photon, 1, 0),
             (small.loss(carrier), -1, 0)]
    row, col, val = [], [], []
    for rate, dm, ds in moves:
        m_new, s_new = carrier + dm, photon + ds
        ok = ((m_new >= 0) & (m_new <= M_TOP) & (s_new >= 0) & (s_new <= S_TOP)
              & (rate > 0))
        target = s_new[ok] * (M_TOP + 1) + m_new[ok]
        row += [target, index[ok]]
        col += [index[ok], index[ok]]
        val += [rate[ok], -rate[ok]]
    matrix = coo_matrix((np.concatenate(val), (np.concatenate(row),
                        np.concatenate(col))), shape=(index.size,) * 2).tocsc()
    m0, s0 = small.steady(pump_rate)
    ref = int(round(s0)) * (M_TOP + 1) + int(round(m0))
    keep = index != ref
    source = -matrix[:, [ref]].toarray().ravel()[keep]
    reduced = matrix[keep][:, keep].tocsc()
    prob = np.ones(index.size)
    prob[keep] = splu(reduced, permc_spec="MMD_AT_PLUS_A",
                      diag_pivot_thresh=0.0).solve(source)
    return prob / prob.sum()


table = []
for pump_rate in (6.0, 30.0, 50.0, 90.0):
    p = stationary(pump_rate)
    assert p[(photon == S_TOP) | (carrier == M_TOP)].sum() < 1e-7
    mean_s, mean_m = p @ photon, p @ carrier
    weighted = 1 - p @ (gain * photon) / mean_s
    averaged = 1 - p @ gain
    dark = p @ ((1 + absorb) * (photon == 0))
    assert abs(weighted - p @ emit / mean_s) < 1e-8
    assert abs(averaged - dark) < 1e-8
    m0, s0 = small.steady(pump_rate)
    table.append((pump_rate, mean_s, weighted, dark, 1 - small.gain(m0),
                  mean_m - small.m_th, m0 - small.m_th))
# last case lies well above threshold
assert dark < 1e-2 * weighted
assert abs((1 - small.gain(m0)) / weighted - 1) < 0.05
var_m = p @ carrier**2 - mean_m**2
cov_ms = p @ (carrier * photon) - mean_m * mean_s
shift = -small.curvature(mean_m) * var_m / (2 * small.slope(mean_m))
assert abs(shift / (mean_m - small.m_th) - 1) < 0.1
# linear noise theory drops terms of the order of squared relative fluctuations
linear = small.covariance(m0, s0, pump_rate)
assert abs(linear[0, 0] / var_m - 1) < 0.2
assert abs(linear[0, 1] / cov_ms - 1) < 0.2

# ---- open cavity: amplified noise summed over phase and along the cavity
gap = 1e-4 * alpha_mirror
net = alpha_mirror - gap
modal = net + alpha_int
loop = reflect * np.exp(net * length_cm)
noise = modal / net * (np.exp(net * length_cm) - 1)      # for n_sp = 1
phase = 2 * np.pi * np.arange(2**19) / 2**19
spectrum = noise * (1 + loop) / np.abs(1 - loop * np.exp(1j * phase))**2
mode_width = v_group / (2 * length_cm)
flux_end = mode_width * spectrum.mean()


def flux(z):
    growth = np.exp(net * z)
    return reflect * flux_end * growth + mode_width * modal / net * (growth - 1)


stored = 2 / v_group * quad(flux, 0, length_cm)[0]
facet_numeric = gap * stored / modal
facet = (1 - reflect)**2 / (reflect * np.log(reflect)**2)
assert abs(facet_numeric / facet - 1) < 2e-3

# ---- size of neglected effects at 20 mA
photon_energy = const.h * const.c / (wavelength_nm * 1e-9)
power_mw = photon_energy * v_group * 1e9 * alpha_mirror * s_op * 1e3
compress_cm3, voltage, thermal = 1e-17, 1.2, 100.0       # rough; V, K/W
compression = compress_cm3 * s_op * confinement / volume
m_comp = brentq(lambda m: diode.gain(m) - kappa * (1 + compression),
                m_th, 3 * m_th)
heating = thermal * (current * voltage - power_mw) * 1e-3
m_hot = make_diode(temp + heating).m_th
hole_mu = np.log(np.expm1(m_th / diode.m_hole))
gap_h = (3 * const.hbar**2 * np.pi**2
         / (2 * mass_h * const.m_e * (well_nm * 1e-9)**2))
second_band = (np.log1p(np.exp(hole_mu - gap_h / (const.k * temp)))
               / np.log1p(np.exp(hole_mu)))

print("DIODE INPUTS (rough typical values)")
print(f"wavelength {wavelength_nm:.0f} nm, temperature {temp:.0f} K")
print(f"length {length_cm*1e4:.0f} um, width {width_cm*1e4:.0f} um, "
      f"{wells} wells of {well_nm:.0f} nm")
print(f"masses: electron {mass_e} m_e, hole {mass_h} m_e")
print(f"group index {group_index}, confinement {confinement}, facet R {reflect}")
print(f"saturated material gain {gain_sat:.0f} cm^-1")
print(f"recombination A {rec_a:.0e} 1/s, B {rec_b:.0e} cm^3/s, C {rec_c:.0e} cm^6/s")
print("DERIVED")
print(f"active volume {volume:.3e} cm^3")
print(f"band densities: electron {diode.m_elec/volume:.3e}, "
      f"hole {diode.m_hole/volume:.3e} cm^-3")
print(f"loss: internal {alpha_int:.1f}, mirror {alpha_mirror:.2f}, "
      f"total {alpha_total:.2f} cm^-1")
print(f"photon loss rate {kappa:.1f} 1/ns, photon lifetime {1e3/kappa:.2f} ps")
print(f"threshold density {m_th/volume:.4e} cm^-3, current {i_th:.3f} mA")
print(f"n_sp at threshold {n_sp:.4f}")
print(f"modal gain slope {diode.slope(m_th)*volume/v_group*1e18:.2f} "
      "cm^-1 per 1e18 cm^-3")
print("RATE EQUATIONS: I (mA), S, 1-G/kappa, N_th-N (cm^-3)")
for r in rows:
    print(f"  {r[0]:5.1f}  {r[1]:.4e}  {r[2]:.4e}  {r[3]:.4e}")
print(f"log slope of deficit against S, 10 to 40 mA: {power_law:.5f}")
print("AT 20 mA")
print(f"output power, both facets {power_mw:.2f} mW")
print(f"gain deficit {deficit_op*alpha_total:.3e} cm^-1")
print(f"fractional deficit from time integration {deficit_run:.4e}")
print(f"relative density deficit {(m_th-m_op)/m_th:.3e}")
print(f"carrier number at threshold {m_th:.4e}, deficit {m_th-m_op:.1f}")
print(f"rms carrier number noise {np.sqrt(cov[0,0]):.3e}, "
      f"relative {np.sqrt(cov[0,0])/m_th:.2e}")
print(f"rms photon noise relative to S {np.sqrt(cov[1,1])/s_op:.3e}")
print(f"share of 1/S deficit cancelled in <G> (linear noise) {cancel:.5f}")
print(f"time-mean carrier number minus threshold {mean_offset:+.1f}")
print("NEGLECTED EFFECTS AT 20 mA")
print(f"compression coefficient {compress_cm3:.0e} cm^3: gain cut {compression:.3e}")
print(f"  relative density rise {m_comp/m_th-1:.3e}, "
      f"over deficit {(m_comp-m_th)/(m_th-m_op):.0f}")
print(f"heating with {voltage} V, {thermal:.0f} K/W: {heating:.2f} K, "
      f"density rise {m_hot/m_th-1:.2e}")
print(f"second hole subband: extra holes {second_band:.3f} of the first, too low (in-plane mass, infinite well)")
print(f"facet factor K: formula {facet:.4f}, noise sum {facet_numeric:.4f}")
print("SMALL LASER, kappa=1, G_max=2.4, bands 15 and 77, other loss 0.2 M")
print(f"threshold carrier number {small.m_th:.3f}")
print("pump, <S>, deficits: photon-weighted, time-mean, rate equation (last time-mean good only to order of magnitude)")
for r in table:
    print(f"  {r[0]:4.0f}  {r[1]:7.3f}  {r[2]:.5f}  {r[3]:.3e}  {r[4]:.5f}")
print("pump, M - M_th: master-equation mean, rate equation")
for r in table:
    print(f"  {r[0]:4.0f}  {r[5]:+8.3f}  {r[6]:+8.3f}")
print(f"pump 90: curvature estimate of mean shift {shift:+.3f}")
print(f"pump 90: var M master {var_m:.2f}, linear noise {linear[0,0]:.2f}")
print("verified")
```

Output:

```
DIODE INPUTS (rough typical values)
wavelength 1300 nm, temperature 300 K
length 300 um, width 2 um, 3 wells of 7 nm
masses: electron 0.05 m_e, hole 0.25 m_e
group index 3.7, confinement 0.04, facet R 0.3
saturated material gain 3000 cm^-1
recombination A 1e+08 1/s, B 1e-10 cm^3/s, C 5e-29 cm^6/s
DERIVED
active volume 1.260e-11 cm^3
band densities: electron 7.714e+17, hole 3.857e+18 cm^-3
loss: internal 10.0, mirror 40.13, total 50.13 cm^-1
photon loss rate 406.2 1/ns, photon lifetime 2.46 ps
threshold density 2.3951e+18 cm^-3, current 3.028 mA
n_sp at threshold 1.0577
modal gain slope 23.69 cm^-1 per 1e18 cm^-3
RATE EQUATIONS: I (mA), S, 1-G/kappa, N_th-N (cm^-3)
    2.0  4.1363e+00  2.1573e-01  4.0370e+17
    4.0  1.4936e+04  7.0811e-05  1.4982e+14
   10.0  1.0712e+05  9.8732e-06  2.0890e+13
   20.0  2.6078e+05  4.0557e-06  8.5813e+12
   40.0  5.6809e+05  1.8618e-06  3.9392e+12
log slope of deficit against S, 10 to 40 mA: -1.00000
AT 20 mA
output power, both facets 12.96 mW
gain deficit 2.033e-04 cm^-1
fractional deficit from time integration 4.0557e-06
relative density deficit 3.583e-06
carrier number at threshold 3.0178e+07, deficit 108.1
rms carrier number noise 4.625e+04, relative 1.53e-03
rms photon noise relative to S 1.758e-02
share of 1/S deficit cancelled in <G> (linear noise) 0.99969
time-mean carrier number minus threshold +47.9
NEGLECTED EFFECTS AT 20 mA
compression coefficient 1e-17 cm^3: gain cut 8.279e-03
  relative density rise 7.350e-03, over deficit 2051
heating with 1.2 V, 100 K/W: 1.10 K, density rise 3.68e-03
second hole subband: extra holes 0.039 of the first, too low (in-plane mass, infinite well)
facet factor K: formula 1.1268, noise sum 1.1268
SMALL LASER, kappa=1, G_max=2.4, bands 15 and 77, other loss 0.2 M
threshold carrier number 47.341
pump, <S>, deficits: photon-weighted, time-mean, rate equation (last time-mean good only to order of magnitude)
     6    0.755  0.75431  7.506e-01  0.73091
    30   20.216  0.05274  1.019e-03  0.04855
    50   40.287  0.02642  6.012e-07  0.02540
    90   80.342  0.01323  1.496e-14  0.01296
pump, M - M_th: master-equation mean, rate equation
     6   -21.114   -21.234
    30    +1.581    -1.993
    50    +1.223    -1.057
    90    +0.951    -0.543
pump 90: curvature estimate of mean shift +0.983
pump 90: var M master 70.50, linear noise 63.40
verified
```
